# Optimal splitting and N^(3/2) cost of the plain Ewald sum: a program that tests the result

```python
"""Optimal splitting of the plain Ewald sum and its N^(3/2) cost.

Result under test, for N charges in a periodic cube of volume V:
  alpha_opt = sqrt(pi) * (t_r N / (t_k V^2))^(1/6)
  T_min     = 4/(3 sqrt(pi)) * s^3 * sqrt(t_r t_k) * N^(3/2)
alpha: splitting parameter, kernel erfc(alpha r)/r in real space
s:     accuracy parameter, cutoffs r_c = s/alpha and k_c = 2 s alpha
t_r:   time per ion pair; t_k: time per ion and half-space k vector
rho:   number density N/V.  Hartree atomic units, times in ns.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

rng = np.random.default_rng(7)
rho, s, t_r, t_k = 0.01, 3.0, 10.0, 5.0
root_pi = np.sqrt(np.pi)


def half_space_vectors(n_max):
    """Integer vectors with 0 < |n| <= n_max, one of each pair n, -n."""
    m = int(np.floor(n_max))
    a = np.arange(-m, m + 1)
    x, y, z = (g.ravel() for g in np.meshgrid(a, a, a, indexing="ij"))
    half = (x > 0) | ((x == 0) & ((y > 0) | ((y == 0) & (z > 0))))
    keep = half & (x**2 + y**2 + z**2 <= n_max**2)
    return np.stack([x[keep], y[keep], z[keep]], axis=1)


def ewald(pos, q, box, alpha, r_cut, k_cut):
    """Energy, real-space forces, reciprocal forces (r_cut <= box/2)."""
    d = pos[:, None] - pos[None]
    d -= box * np.rint(d / box)
    r = np.sqrt((d**2).sum(axis=2))
    np.fill_diagonal(r, np.inf)
    weight = np.outer(q, q) * (r < r_cut)
    screened = erfc(alpha * r) / r
    energy = 0.5 * np.sum(weight * screened)
    gauss = 2 * alpha / root_pi * np.exp(-(alpha * r)**2)
    radial = weight * (screened / r + gauss / r) / r
    f_real = np.einsum("ij,ijk->ik", radial, d)
    f_recip = np.zeros_like(pos)
    vectors = half_space_vectors(k_cut * box / (2 * np.pi))
    vectors = vectors * (2 * np.pi / box)
    for start in range(0, len(vectors), 2000):
        k = vectors[start:start + 2000]
        k2 = (k**2).sum(axis=1)
        damp = np.exp(-k2 / (4 * alpha**2)) / k2
        phase = np.exp(1j * (k @ pos.T))
        structure = phase @ q
        energy += 4 * np.pi / box**3 * np.sum(damp * abs(structure)**2)
        sine = (phase * structure.conj()[:, None]).imag
        f_recip += (sine * damp[:, None]).T @ k
    f_recip *= 8 * np.pi / box**3 * q[:, None]
    energy -= alpha / root_pi * np.sum(q**2)
    return energy, f_real, f_recip


def ionic_lattice(n):
    """Alternating unit charges on an n*n*n grid of unit spacing."""
    sites = np.stack(np.meshgrid(*[np.arange(n)] * 3, indexing="ij"),
                     axis=-1).reshape(-1, 3)
    return sites.astype(float), 1.0 - 2.0 * (sites.sum(axis=1) % 2)


def rms(force):
    return np.sqrt(np.mean(np.sum(force**2, axis=1)))


# Ewald energy against a direct sum over cubes with fractional surfaces
sites, charges = ionic_lattice(4)
madelung_ewald = -2 * ewald(sites, charges, 4.0, 2.5, 2.0, 25.0)[0] / 64
m = 30
axis = np.arange(-m, m + 1)
w = np.where(abs(axis) == m, 0.5, 1.0) * (1.0 - 2.0 * (abs(axis) % 2))
dist = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
               + axis[None, None, :]**2).astype(float)
dist[m, m, m] = np.inf
madelung_direct = -np.einsum("i,j,k,ijk->", w, w, w, 1 / dist)
assert abs(madelung_ewald - madelung_direct) < 1e-5

# Force against a finite difference of the energy
moved = sites + 0.1 * rng.normal(size=sites.shape)
_, fr, fk = ewald(moved, charges, 4.0, 2.5, 2.0, 25.0)
step = np.zeros_like(moved)
step[5, 0] = 1e-4
e_plus = ewald(moved + step, charges, 4.0, 2.5, 2.0, 25.0)[0]
e_minus = ewald(moved - step, charges, 4.0, 2.5, 2.0, 25.0)[0]
assert abs((fr + fk)[5, 0] + (e_plus - e_minus) / 2e-4) < 1e-5


# Truncation errors in a random system of uncorrelated charges
def force_error(alpha, s_value):
    """Estimated rms force error of either sum, uncorrelated unit charges."""
    return 2 * np.sqrt(rho * alpha / s_value) * np.exp(-s_value**2)


n_test = 1000
box_test = (n_test / rho)**(1 / 3)
pos = box_test * rng.random((n_test, 3))
q_test = np.where(np.arange(n_test) % 2 == 0, 1.0, -1.0)
a_low, a_test = 10 / box_test, 14 / box_test
_, fr, fk = ewald(pos, q_test, box_test, a_low, box_test / 2, 10 * a_low)
reference = fr + fk
_, fr, fk = ewald(pos, q_test, box_test, a_test, box_test / 2, 10 * a_test)
alpha_change = np.max(abs(fr + fk - reference))
assert alpha_change < 1e-9
_, fr_cut, fk_cut = ewald(pos, q_test, box_test, a_test,
                          s / a_test, 2 * s * a_test)
err_real, err_recip = rms(fr_cut - fr), rms(fk_cut - fk)
err_total = rms(fr_cut + fk_cut - reference)
err_formula = force_error(a_test, s)
# 15 %: terms of relative order 1/s^2 are dropped, and one finite sample
assert abs(err_real / err_formula - 1) < 0.15
assert abs(err_recip / err_formula - 1) < 0.15
# 25 %: the two errors are in addition not fully independent
assert abs(err_total / (np.sqrt(2) * err_formula) - 1) < 0.25


# Derived formulas
def alpha_opt(n):
    return root_pi * (t_r * rho**2 / (t_k * n))**(1 / 6)


def time_min(n):
    return 4 / (3 * root_pi) * s**3 * np.sqrt(t_r * t_k) * n**1.5


def work(n, alpha, s_value):
    real = t_r * 2 * np.pi / 3 * n * rho * (s_value / alpha)**3
    recip = t_k * 2 / (3 * np.pi**2) * n**2 / rho * (s_value * alpha)**3
    return real, recip


# Operations really counted in disordered ionic lattices
all_n = half_space_vectors(24)
sorted_n2 = np.sort((all_n**2).sum(axis=1))
edges = [16, 24, 32, 48]
factors = np.geomspace(0.8, 1.25, 61)
sizes, best_times, rows = [], [], []
for edge in edges:
    n = edge**3
    box = (n / rho)**(1 / 3)
    ions = ionic_lattice(edge)[0]
    ions = (ions + 0.15 * rng.normal(size=ions.shape)) * box / edge
    sample = rng.choice(n, size=100, replace=False)
    found = []
    for i in sample:
        d = ions - ions[i]
        d -= box * np.rint(d / box)
        r2 = (d**2).sum(axis=1)
        r2[i] = np.inf
        found.append(r2[r2 < box**2 / 4])
    sorted_r2 = np.sort(np.concatenate(found))

    def counted(alpha):
        """Counted pairs and half-space k vectors at this alpha."""
        r_cut, n_cut = s / alpha, s * alpha * box / np.pi
        assert r_cut < box / 2 and n_cut < 24
        near = np.searchsorted(sorted_r2, r_cut**2, side="right")
        waves = np.searchsorted(sorted_n2, n_cut**2, side="right")
        return 0.5 * n * near / len(sample), waves

    def counted_time(alpha):
        pairs, waves = counted(alpha)
        return t_r * pairs + t_k * n * waves

    a0 = alpha_opt(n)
    scan = np.array([counted_time(f * a0) for f in factors])
    c2, c1, _ = np.polyfit(np.log(factors), np.log(scan), 2)
    a_found = a0 * np.exp(-c1 / (2 * c2))
    pairs, waves = counted(a0)
    balance = t_r * pairs / (t_k * n * waves)
    # tolerances: lattice points in a small sphere scatter by a few %
    assert abs(balance - 1) < 0.08
    assert abs(a_found / a0 - 1) < 0.03
    assert abs(scan.min() / time_min(n) - 1) < 0.04
    sizes.append(n)
    best_times.append(scan.min())
    rows.append((n, a0, a_found, s / a0, time_min(n), scan.min(), balance))
    if edge == 32:
        example = (n, box, a0, pairs, waves)
exponent = np.polyfit(np.log(sizes), np.log(best_times), 1)[0]
assert abs(exponent - 1.5) < 0.02

# Mistuned alpha in the largest system, from the counted operations
detuned_count = counted_time(1.25 * alpha_opt(n)) / counted_time(alpha_opt(n))
detuned_formula = np.cosh(3 * np.log(1.25))
assert abs(detuned_count / detuned_formula - 1) < 0.05
growth = sizes[-1] / sizes[0]
frozen_count = counted_time(alpha_opt(sizes[0])) / best_times[-1]
frozen_formula = 0.5 * (growth**0.5 + growth**-0.5)
assert abs(frozen_count / frozen_formula - 1) < 0.05

# Force error estimated for uncorrelated charges held constant:
# s follows alpha
n_ex, box_ex, a_ex, pairs_ex, waves_ex = example
target = force_error(a_ex, s)


def s_at(alpha):
    return brentq(lambda x: np.log(force_error(alpha, x) / target),
                  1.0, 6.0, xtol=1e-13)


def strict_optimum(n):
    centre = np.log(alpha_opt(n))
    res = minimize_scalar(
        lambda u: np.log(sum(work(n, np.exp(u), s_at(np.exp(u))))),
        bounds=(centre - 0.4, centre + 0.4), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(res.x), res.fun


a_strict, _ = strict_optimum(n_ex)
s_strict = s_at(a_strict)
real_w, recip_w = work(n_ex, a_strict, s_strict)
eps = 1 / (1 + 4 * s_strict**2)
assert abs(recip_w / real_w - (1 - eps) / (1 + eps)) < 1e-4
h = 0.05
slope = (strict_optimum(n_ex * np.exp(h))[1]
         - strict_optimum(n_ex * np.exp(-h))[1]) / (2 * h)
assert abs(slope - (1.5 - eps / 2)) < 1e-4

bohr = constants.physical_constants["Bohr radius"][0] * 1e10
hartree = constants.physical_constants["Hartree energy in eV"][0]
print(f"Madelung constant, Ewald: {madelung_ewald:.6f}")
print(f"Madelung constant, direct sum: {madelung_direct:.6f}")
print(f"Random test system: N = {n_test}, L = {box_test:.3f} bohr")
print(f"  alpha values: {a_low:.4f} and {a_test:.4f} 1/bohr")
print(f"  largest force change with alpha: {alpha_change:.1e} Eh/bohr")
print(f"  rms error at s = {s:.0f}, formula: {err_formula:.3e} Eh/bohr")
print(f"  rms error, real sum: {err_real:.3e} Eh/bohr")
print(f"  rms error, reciprocal sum: {err_recip:.3e} Eh/bohr")
print(f"  rms error, both: {err_total:.3e} Eh/bohr")
print(f"  sqrt(2) * formula: {np.sqrt(2) * err_formula:.3e} Eh/bohr")
print(f"Model: rho = {rho} bohr^-3, s = {s:.0f}, "
      f"t_r = {t_r:.0f} ns, t_k = {t_k:.0f} ns")
n_floor = (2 * s / root_pi)**6 * t_k / t_r
print(f"N at which r_c = L/2, rounded: {n_floor:.0f}")
print("Columns: N; alpha_opt formula, fit to counts (1/bohr); r_c (bohr);")
print("  T_min formula, counted (s); real/reciprocal counted work")
for row in rows:
    print(f"  {row[0]:6d} {row[1]:.5f} {row[2]:.5f} {row[3]:.2f} "
          f"{row[4] * 1e-9:.4f} {row[5] * 1e-9:.4f} {row[6]:.3f}")
print(f"Exponent fitted to counted minimum times: {exponent:.3f}")
print(f"Worked case N = {n_ex}: L = {box_ex:.2f} bohr")
print(f"  alpha_opt = {a_ex:.5f} 1/bohr = {a_ex / bohr:.4f} 1/angstrom")
print(f"  r_c = {s / a_ex:.2f} bohr = {s / a_ex * bohr:.2f} angstrom")
print(f"  k_c = {2 * s * a_ex:.4f} 1/bohr")
work_ex = work(n_ex, a_ex, s)
print(f"  pairs, formula: {work_ex[0] / t_r:.4e}")
print(f"  pairs, counted (sampled): {pairs_ex:.4e}")
print(f"  half-space k vectors, formula: {work_ex[1] / t_k / n_ex:.0f}")
print(f"  half-space k vectors, counted: {waves_ex}")
print(f"  T_real = {work_ex[0] * 1e-9:.4f} s, "
      f"T_recip = {work_ex[1] * 1e-9:.4f} s")
print(f"  T_min = {time_min(n_ex) * 1e-9:.4f} s")
print(f"  rms force error per sum, formula for uncorrelated charges: {target:.2e} Eh/bohr "
      f"= {target * hartree / bohr:.2e} eV/angstrom")
print(f"Cost ratio at 1.25 alpha_opt, N = {sizes[-1]}: "
      f"formula {detuned_formula:.3f}, counted {detuned_count:.3f}")
print(f"Cost ratio, alpha kept from N = {sizes[0]}: "
      f"formula {frozen_formula:.3f}, counted {frozen_count:.3f}")
print(f"Constant force error, uncorrelated charges, N = {n_ex}: s = {s_strict:.4f}, "
      f"eps = {eps:.5f}")
print(f"  alpha = {a_strict:.5f} 1/bohr")
print(f"  T_recip/T_real: numerical {recip_w / real_w:.4f}, "
      f"formula {(1 - eps) / (1 + eps):.4f}")
print(f"  local exponent: numerical {slope:.4f}, "
      f"formula {1.5 - eps / 2:.4f}")
print("OK")
```

It prints:

```
Madelung constant, Ewald: 1.747565
Madelung constant, direct sum: 1.747565
Random test system: N = 1000, L = 46.416 bohr
  alpha values: 0.2154 and 0.3016 1/bohr
  largest force change with alpha: 2.4e-12 Eh/bohr
  rms error at s = 3, formula: 7.826e-06 Eh/bohr
  rms error, real sum: 7.829e-06 Eh/bohr
  rms error, reciprocal sum: 8.154e-06 Eh/bohr
  rms error, both: 1.057e-05 Eh/bohr
  sqrt(2) * formula: 1.107e-05 Eh/bohr
Model: rho = 0.01 bohr^-3, s = 3, t_r = 10 ns, t_k = 5 ns
N at which r_c = L/2, rounded: 752
Columns: N; alpha_opt formula, fit to counts (1/bohr); r_c (bohr);
  T_min formula, counted (s); real/reciprocal counted work
    4096 0.10716 0.10715 28.00 0.0376 0.0373 0.996
   13824 0.08749 0.08749 34.29 0.2334 0.2321 0.994
   32768 0.07577 0.07578 39.59 0.8519 0.8487 1.003
  110592 0.06187 0.06185 48.49 5.2820 5.2754 0.993
Exponent fitted to counted minimum times: 1.502
Worked case N = 32768: L = 148.53 bohr
  alpha_opt = 0.07577 1/bohr = 0.1432 1/angstrom
  r_c = 39.59 bohr = 20.95 angstrom
  k_c = 0.4546 1/bohr
  pairs, formula: 4.2595e+07
  pairs, counted (sampled): 4.2612e+07
  half-space k vectors, formula: 2600
  half-space k vectors, counted: 2592
  T_real = 0.4259 s, T_recip = 0.4259 s
  T_min = 0.8519 s
  rms force error per sum, formula for uncorrelated charges: 3.92e-06 Eh/bohr = 2.02e-04 eV/angstrom
Cost ratio at 1.25 alpha_opt, N = 110592: formula 1.233, counted 1.235
Cost ratio, alpha kept from N = 4096: formula 2.694, counted 2.691
Constant force error, uncorrelated charges, N = 32768: s = 2.9993, eps = 0.02704
  alpha = 0.07509 1/bohr
  T_recip/T_real: numerical 0.9473, formula 0.9473
  local exponent: numerical 1.4865, formula 1.4865
OK
```
